# Energy-Loss Fluctuations and the Mean Path Length of Implanted Ions

An ion of kinetic energy $E$ slows down in a homogeneous random medium with $N$ atoms per unit volume. In a collision it loses an energy $T$, with cross section $d\sigma(T;E)$ and $0\le T\le E$. Collisions are independent, and the ion never gains energy. Define

$$S(E)=\int T\,d\sigma,\qquad W(E)=\int T^2\,d\sigma .$$

Here $NS$ is the mean energy loss per unit path, and $NW$ measures the fluctuations of that loss. Let $R(E)$ be the mean total path to rest, measured along the track, with $R(0)=0$. If every ion lost energy smoothly at the mean rate, its path would be

$$R_1(E)=\int_0^E\frac{dE'}{N S(E')},$$

which is assumed finite. The problem is to find how $R$ differs from $R_1$. A prime on a function denotes its energy derivative.

## (a) The path equation

**Derive an equation for $R(E)$ from the first short element of path, and include a smooth electronic loss.**

**Solution.** Over a path $ds$, the ion collides with transfer $T$ with probability $N\,ds\,d\sigma$. Otherwise its energy is unchanged. The mean path is $ds$ plus the mean path that remains:

$$R(E)=ds+\Big(1-N\,ds\int d\sigma\Big)R(E)+N\,ds\int d\sigma\,R(E-T).$$

Cancelling $R(E)$ and dividing by $ds$ gives

$$N\int d\sigma\,[R(E)-R(E-T)]=1. \tag{1}$$

The total cross section may diverge through very soft collisions. One then excludes the softest transfers and lets the excluded interval shrink. The bracket is proportional to $T$ for small $T$, so the limit exists for smooth $R$ if $S$ is finite.

If electrons also take energy smoothly, with stopping cross section $S_e$, the energy falls by $NS_e\,ds$ between collisions. This adds $NS_eR'$ to the left side of (1). Then $S=S_n+S_e$, where $S_n$ is the nuclear part, while $W$ contains nuclear collisions alone.

## (b) Expansion to second order

**Expand (1) in $T$ and find the first effect of fluctuations on $dR/dE$.**

**Solution.** For $R$ smooth over the important transfers,

$$R(E)-R(E-T)=TR'-\tfrac12T^2R''+\tfrac16T^3R'''-\cdots .$$

Integration over $d\sigma$ and truncation after $T^2$ give

$$NSR'-\tfrac12NWR''=1. \tag{2}$$

The first omitted term is $\frac N6R'''\int T^3d\sigma$. With smooth electronic loss, (2) keeps its form, because $NS_eR'$ joins the nuclear first-order term.

Without fluctuations, $R_1'=1/(NS)$, hence $R_1''=-S'/(NS^2)$. The term with $W$ is already small, so $R''$ in it may be replaced by $R_1''$:

$$NSR'=1+\frac{NW}{2}\left(-\frac{S'}{NS^2}\right)=1-\frac{WS'}{2S^2}.$$

Therefore

$$\boxed{\frac{dR}{dE}\simeq\frac1{NS}\left[1-\frac{WS'}{2S^2}\right]}. \tag{3}$$

Call its integral, with zero path at zero energy, $R_2$:

$$R_2(E)=R_1(E)-\frac1{2N}\int_0^E\frac{WS'}{S^3}\,dE'.$$

The relative change in the derivative is

$$-\frac{WS'}{2S^2}=-\frac12\,\frac{W}{SE}\,\frac{d\ln S}{d\ln E}. \tag{4}$$

Without electronic loss, the ratio $W/(SE)$ is the transfer averaged with weight $T\,d\sigma$, divided by $E$. Smooth electronic loss multiplies that average by $S_n/S$. This ratio is the expansion parameter: the omitted terms are expected to be small when it is small and $S$ varies smoothly. Since $W>0$, a positive $S'$ lowers $dR/dE$ at this order, and a negative $S'$ raises it. At a stopping maximum the second-order correction vanishes, so omitted terms decide the local sign.

## (c) A second solution that must be rejected

**Equation (2) is a first-order equation for $y=R'$. Why does $R(0)=0$ not determine the required solution?**

**Solution.** The homogeneous equation is $\frac12Wy'=Sy$. Its solution is

$$y_h=C\exp\left(\int^E\frac{2S}{W}\,dE'\right).$$

Suppose $W/(SE)=\delta$ is constant. Then $2S/W=2/(\delta E)$ and $y_h=CE^{2/\delta}$. Its contribution to $R$ is proportional to $E^{1+2/\delta}$, which vanishes at $E=0$. The condition $R(0)=0$ therefore leaves $C$ free.

This mode has no regular limit as $W\to0$, unlike (3). Nor does it solve the homogeneous form of (1): for $C>0$ its contribution to $R$ increases with energy, so the integral of its differences is positive, not zero. For $C<0$ the integral is negative. Hence $C=0$.

Direct integration of (2) towards higher energy amplifies an initial error through this mode. For $\delta=0.2$, doubling the energy multiplies the error by $2^{10}=1024$. Numerical integration gave $1024.0$. The substitution leading to (3) avoids this mode and reproduces the slowly varying solution of (2) to first order in $W$.

## (d) The sign without an expansion

**Let $S$ be nondecreasing on all of $(0,E)$. Show that $R\le R_1$ even when individual losses are large.**

**Solution.** Throughout the interval from $E-T$ to $E$, $S(E')\le S(E)$. Thus

$$R_1(E)-R_1(E-T)=\int_{E-T}^{E}\frac{dE'}{NS(E')}\ge\frac{T}{NS(E)}. \tag{5}$$

Define

$$g(E)=N\int d\sigma\,[R_1(E)-R_1(E-T)]-1.$$

Inequality (5) gives $g\ge S/S-1=0$. With smooth electronic loss, $NS_eR_1'=S_e/S$ is added to $g$, and the bound becomes $(S_n+S_e)/S-1=0$.

Now follow $R_1$ along a real, fluctuating history. By the definition of $g$, its mean decrease over $ds$ is $(1+g)\,ds$. Adding these decreases until the ion is at rest, where $R_1=0$, gives

$$R_1(E)=\left\langle\int(1+g)\,ds\right\rangle=R(E)+\left\langle\int g\,ds\right\rangle. \tag{6}$$

Hence $R\le R_1$. The physical reason is contained in (5). A large loss carries the ion across a range of energies in one jump. A smoothly slowing ion must pass through that range, where stopping is weaker and each unit of energy buys more path.

If $S$ is nonincreasing over the whole range, the inequalities reverse and $R\ge R_1$. If $S$ rises in one part and falls in another, the sign of the total depends on both parts.

## (e) Random histories and a finite cutoff

**Test these signs in a model with large losses. What changes if the path is counted only until the energy first falls below $E_c$?**

**Solution.** Use dimensionless variables. Let the mean free path be $\ell(E)=E^{0.5}+E^{0.9}$, and let $T/E$ be uniformly distributed between 0 and 0.6. The mean transfer is $0.3E$, so

$$NS=\frac{0.3E}{\ell(E)}=\frac{0.3}{E^{-0.5}+E^{-0.1}},$$

which rises with energy. From $E=1$, the smooth path is

$$R_1=\int_0^1\frac{\ell(E)}{0.3E}\,dE=\frac1{0.15}+\frac1{0.27}=10.370.$$

Simulated histories give $R=9.509$ with standard error $0.012$. Equation (1) gives $9.498$, in agreement, and both lie below $R_1$. With $\ell=E^{1.3}+E^{1.6}$ instead, stopping falls with energy. Equation (1) then gives $R=5.143$, and the simulation gives $5.125$ with statistical scatter in the last two digits. Both are longer than $R_1=4.647$.

For a cutoff, add the decreases of $R_1$ only until the first energy $E_{\rm end}<E_c$. The mean counted path $R_c$ obeys

$$R_c-[R_1(E)-R_1(E_c)]
=\langle R_1(E_c)-R_1(E_{\rm end})\rangle-\left\langle\int g\,ds\right\rangle .$$

The first term on the right is positive: the last collision overshoots the cutoff. It competes with the shortening. In the rising-stopping model with $E_c=0.6$, the mean counted path is $3.69$ (simulated: $3.698$, with statistical scatter in the last digits), while $R_1(1)-R_1(0.6)=2.868$. The counted path is longer although $S$ rises. The theorem in (d) therefore concerns the path to rest.

## (f) A solvable power law

**For $d\sigma=CE^{-m}T^{-1-m}dT$, with $0<T<\gamma E$, $0<m<1$ and $0<\gamma<1$, solve (1) and find the order of the error in (3).**

**Solution.** Direct integration gives

$$S=\frac{C\gamma^{1-m}}{1-m}E^{1-2m},\qquad
W=\frac{C\gamma^{2-m}}{2-m}E^{2-2m}.$$

Thus $\delta=W/(SE)=\gamma(1-m)/(2-m)$, and

$$R_1=\frac{1-m}{2mNC\gamma^{1-m}}E^{2m}.$$

Set $T=tE$. The cross section becomes $CE^{-2m}t^{-1-m}dt$, so $R=AE^{2m}$ cancels all powers of energy in (1):

$$A=\frac1{NCI},\qquad I=\int_0^\gamma t^{-1-m}\left[1-(1-t)^{2m}\right]dt.$$

It follows that

$$\frac R{R_1}=\frac{2m\gamma^{1-m}}{(1-m)I}. \tag{7}$$

For small $t$,

$$1-(1-t)^{2m}=2mt+m(1-2m)t^2+\tfrac23m(1-2m)(1-m)t^3+\cdots .$$

Integrating each term and taking out the first gives

$$I=\frac{2m\gamma^{1-m}}{1-m}\left[1+\frac{1-2m}{2}\delta+\frac{(1-2m)(1-m)^2}{3(3-m)}\gamma^2+\cdots\right].$$

Inverting the bracket yields

$$\frac R{R_1}=1-\frac{1-2m}{2}\delta+
\left[\frac{(1-2m)^2\delta^2}{4}-\frac{(1-2m)(1-m)^2\gamma^2}{3(3-m)}\right]+\cdots .$$

The linear term is the one in (3), because $d\ln S/d\ln E=1-2m$. The remaining error is of order $\gamma^2$. For $m=1/3$, halving $\gamma$ from $0.1$ reduced the error by a factor $4.09$, close to the limiting factor 4.

For $0<m<1/2$, the bracket is negative. After division by $(1-2m)(1-m)^2\gamma^2$ it equals $(1-2m)/[4(2-m)^2]-1/[3(3-m)]$. The first fraction is below $1/16$ and the second is above $1/9$. At small $\gamma$, second order therefore underestimates the shortening.

At $\gamma=0.6$, (7) gives $R/R_1=0.953$ for $m=1/3$ and $1.033$ for $m=3/4$. At $m=1/2$, $S$ is constant and $I=\gamma^{1/2}/(1/2)$, so $R=R_1$: fluctuations alone do not change the mean path to rest.

## (g) Indium entering amorphous silicon

**Evaluate the effect for indium at 100 keV in amorphous silicon, taking a rough density of 50 atoms/nm³.**

**Solution.** The charges are $Z_1=49$, $Z_2=14$, and the masses are $M_1=114.8$ u, $M_2=28.1$ u. In an elastic collision the largest fractional transfer is

$$\gamma=\frac{4M_1M_2}{(M_1+M_2)^2}
=\frac{4(114.8)(28.1)}{(142.9)^2}=0.632.$$

The nuclear model is the Lindhard universal cross section,

$$d\sigma=\pi a^2\frac{f(x)}{x^2}dx,\qquad x=\epsilon\sqrt{\frac{T}{\gamma E}},$$

$$f(x)=\lambda x^{1-2m}\left[1+(2\lambda x^{2-2m})^q\right]^{-1/q}.$$

Its Thomas–Fermi parameters are $\lambda=1.309$, $m=1/3$, $q=2/3$. With $D=Z_1^{2/3}+Z_2^{2/3}$, Bohr radius $a_0$ and $k=e^2/(4\pi\epsilon_0)$,

$$a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{\sqrt D},\qquad
\epsilon=\frac{aM_2E}{Z_1Z_2k(M_1+M_2)}.$$

These give $a=0.0107$ nm and $\epsilon=0.213$. Smooth electronic loss follows the Lindhard–Scharff formula, with ion speed $v$ and Bohr speed $v_0$:

$$S_e=8\pi ka_0\frac{Z_1^{7/6}Z_2}{D^{3/2}}\frac v{v_0}.$$

At 100 keV, $NS=2178+280=2458$ eV/nm and $NW=4.912\times10^7$ eV²/nm. Therefore

$$\frac W{SE}=\frac{4.912\times10^7}{(2458)(10^5)}=0.200.$$

The logarithmic slope of $S$ is $0.112$. By (4), the local correction is $-\frac12(0.200)(0.112)=-0.0112$. The full equation gives $NSR'=0.9863$, a local reduction of 1.4%.

The accumulated paths are:

| Energy (keV) | $R_1$ (nm) | $R_2$ (nm) | Full $R$ (nm) |
|---:|---:|---:|---:|
| 10 | 10.08 | 9.70 | 9.62 |
| 30 | 21.52 | 20.78 | 20.64 |
| 100 | 52.27 | 50.97 | 50.72 |

At 100 keV, second order shortens the path by 1.30 nm, or 2.5% of $R_1$. The full shortening is 1.55 nm, or 3.0%. The total percentage exceeds the local one at 100 keV because the total averages the reductions over all lower energies, with weight $1/(NS)$. The reductions must therefore be larger somewhere below 100 keV.

## (h) What the number means for an implant

**Which omitted or uncertain effects matter beside a 1.55 nm shortening?**

**Solution.** Screening matters most among the changes computed here. Lenz–Jensen parameters, $\lambda=2.92$, $m=0.191$, $q=0.512$, with $a$ and $S_e$ held fixed, give $R_1=81.2$ nm and $R=76.3$ nm. The sign survives and the shortening becomes 6.0%, but the path itself grows by half. The value 50.7 nm is thus a result of the Thomas–Fermi model, not a reliable prediction of a measured range. Raising $S_e$ by 30% in that model reduces $R$ to 49.5 nm, a change comparable with the fluctuation effect.

Electronic loss can also fluctuate and be larger in close nuclear collisions. Suppose all electronic loss occurs in the collisions, as an extra loss $Q\le Q_0$ with $\int Q\,d\sigma=S_e$. The added second moment then satisfies

$$\int[(T+Q)^2-T^2]d\sigma=\int(2TQ+Q^2)d\sigma\le Q_0(2S_n+S_e).$$

An exponential profile $Q=Q_0e^{-0.3p/a}$ in impact parameter $p$ has $\int2\pi pQ\,dp=2\pi Q_0a^2/0.09=S_e$. Thus $Q_0=0.045S_e/(\pi a^2)=702$ eV, and the bound is 6.6% of $W$ at 100 keV. It applies to this profile and this energy. As the ion slows, $Q_0$ falls only as $\sqrt E$, while $W/S_n$ falls faster, so the bound grows relative to $W$. The figure at 100 keV therefore does not by itself limit the effect on the whole path. Independent binary collisions are doubtful below about 20 eV. An ion starting at 20 eV has a mean path of only 0.15 nm in the Thomas–Fermi model, but about 2 nm with Lenz–Jensen parameters, more than the 1.55 nm shortening. Whether this last stretch is negligible therefore depends on the screening.

An energy of 100 keV is a realistic order for indium doping of silicon, but implant depth is governed by the projected range $R_p$, the mean displacement along the initial direction. Scattering through an angle $\phi$ replaces $R(E-T)$ in (1) by $\cos\phi\,R_p(E-T)$, since sideways components average to zero. The Thomas–Fermi cross sections give $R_p=46.2$ nm, 9% below $R$. Lenz–Jensen parameters give about 67 nm, so $R_p$ carries the same screening uncertainty as $R$. A crystalline wafer also breaks the assumption of random atomic positions. For a lattice constant of about 0.54 nm, Lindhard's low-energy estimate of the critical angle for channelling along $\langle110\rangle$ is about $5^\circ$. Ions aligned within such an angle can be steered by atomic rows, and (1) does not describe them. The angle does not determine the resulting change in depth, so the calculation here is confined to amorphous silicon. The numerical output lists the values used.

## Computed values

```
MODEL TESTS (dimensionless)
error ratio on halving gamma from 0.1: 4.086
power-law R/R1, gamma=0.6, m=1/3: 0.95309
power-law R/R1, gamma=0.6, m=3/4: 1.03307
extra-mode growth for energy doubling, m=1/3, gamma=0.5: 1024.0
rising S: simulated R=9.5094, standard error=0.0121
rising S: integral-equation R=9.4980, R1=10.3704
falling S: simulated R=5.1248, R1=4.6474
rising S to cutoff 0.6: simulated path=3.6982, R1 difference=2.8677
INDIUM IN AMORPHOUS SILICON
atomic numbers: In=49, Si=14
atomic masses: In=114.8 u, Si=28.1 u
rough atomic density: 50.0 nm^-3
initial energy: 100.0 keV
maximum transfer fraction gamma: 0.6319
screening length: 0.01069 nm
reduced energy: 0.2128
nuclear stopping N S_n: 2178.4 eV/nm
electronic stopping N S_e: 279.9 eV/nm
total stopping N S: 2458.4 eV/nm
second moment N W: 4.9123e+07 eV^2/nm
fluctuation ratio W/(S E): 0.1998
logarithmic slope d ln S/d ln E: 0.1120
local N S dR/dE at 100 keV: second order=0.98881, full=0.98632
10 keV: R1=10.082 nm, R2=9.695 nm, R=9.622 nm
30 keV: R1=21.517 nm, R2=20.778 nm, R=20.639 nm
100 keV: R1=52.274 nm, R2=50.975 nm, R=50.724 nm
second-order shortening at 100 keV: 1.300 nm = 2.49 %
full shortening at 100 keV: 1.550 nm = 2.97 %
relative grid change of R: 1.8e-09
NEGLECTED EFFECTS AND SENSITIVITY AT 100 keV
Lenz-Jensen: R1=81.247 nm, R=76.335 nm, shortening=6.05 %
R with electronic stopping 30 % stronger: 49.506 nm
largest local electronic loss in exponential profile: 701.5 eV
bound on added W from correlated electronic loss: 6.62 %
model path below 20 eV: 0.153 nm
mean projected range: 46.194 nm
silicon lattice constant, rough: 0.543 nm
estimated <110> channelling angle: 5.04 degrees
```
